# PAW time evolution with moving nuclei and a conserved norm: a program that tests the result

```python
"""
Result under test (Hartree atomic units): for psi = T psi~ with a moving nucleus,
    i S dpsi~/dt = (H~ + P) psi~,   P = -i T^dagger dT/dt,
    S = T^dagger T,   H~ = T^dagger H T,
and this evolution conserves N = <psi~, S psi~>. Without P, dN/dt = <dS/dt>.
The anti-Hermitian part of P alone, -(i/2) dS/dt, conserves N but not the orbital.

Model: one dimension, well -3 sech^2(x-R), R = R0 + v t.
T = 1 + sum_i |phi_i - phi~_i><p_i|, with the two bound states as phi_i.
The reference orbital is the closed-form boosted solution, which knows nothing of T.
"""
import numpy as np
from scipy.integrate import quad, simpson
from scipy.linalg import solve, eigvalsh

box_length, n_grid = 32.0, 160
dx = box_length / n_grid
grid = -box_length / 2 + dx * np.arange(n_grid)
radius = 2.0            # augmentation radius
lowering = 0.5          # phi~ = phi * (1 - lowering * window)
velocity, start_position = 0.5, -1.0
duration, n_steps = 4.0, 500
dt = duration / n_steps
energies = np.array([-2.0, -0.5])


def window(y):
    s = np.asarray(y) / radius
    return np.where(np.abs(s) < 1, (1 - s**2)**4, 0.0)


def window_slope(y):
    s = np.asarray(y) / radius
    return np.where(np.abs(s) < 1, -8 * s / radius * (1 - s**2)**3, 0.0)


def bound_states(y):
    sech, tanh = 1 / np.cosh(y), np.tanh(y)
    return np.array([np.sqrt(0.75) * sech**2, np.sqrt(1.5) * sech * tanh])


def bound_state_slopes(y):
    sech, tanh = 1 / np.cosh(y), np.tanh(y)
    return np.array([-2 * np.sqrt(0.75) * sech**2 * tanh,
                     np.sqrt(1.5) * sech * (sech**2 - tanh**2)])


def smooth_waves(y):
    return bound_states(y) * (1 - lowering * window(y))


# Normalization that makes projector i dual to smooth wave i (parity does the rest)
dual_norm = np.array([
    quad(lambda y: float(window(y) * smooth_waves(y)[i]**2), -radius, radius)[0]
    for i in range(2)])
norm_deficit = np.array([
    quad(lambda y: float(bound_states(y)[i]**2 - smooth_waves(y)[i]**2),
         -radius, radius)[0] for i in range(2)])


def position(t):
    return start_position + velocity * t


def paw_map(t):
    y = grid - position(t)
    w, phi = window(y), bound_states(y)
    difference = lowering * w * phi
    projector = w * (1 - lowering * w) * phi / dual_norm[:, None]
    return np.eye(n_grid) + dx * difference.T @ projector


def paw_map_rate(t):
    y = grid - position(t)
    w, dw = window(y), window_slope(y)
    phi, dphi = bound_states(y), bound_state_slopes(y)
    difference = lowering * w * phi
    projector = w * (1 - lowering * w) * phi / dual_norm[:, None]
    d_difference = lowering * (dw * phi + w * dphi)
    d_projector = (dw * (1 - 2 * lowering * w) * phi
                   + w * (1 - lowering * w) * dphi) / dual_norm[:, None]
    return -velocity * dx * (d_difference.T @ projector
                             + difference.T @ d_projector)


wave_numbers = 2 * np.pi * np.fft.fftfreq(n_grid, d=dx)
kinetic = np.fft.ifft(0.5 * wave_numbers[:, None]**2
                      * np.fft.fft(np.eye(n_grid), axis=0), axis=0).real


def closed_form_orbital(t):
    phases = np.exp(-1j * energies * t) / np.sqrt(2)
    boost = np.exp(1j * (velocity * grid - 0.5 * velocity**2 * t))
    return boost * (phases @ bound_states(grid - position(t)))


def orbital_rates(t, u):
    """Columns: full P, no P, anti-Hermitian part of P only."""
    T, T_rate = paw_map(t), paw_map_rate(t)
    potential = -3 / np.cosh(grid - position(t))**2
    full = T @ u
    force = T.T @ (kinetic @ full + potential[:, None] * full)
    force[:, 0] -= 1j * (T.T @ (T_rate @ u[:, 0]))
    force[:, 2] -= 0.5j * (T.T @ (T_rate @ u[:, 2]) + T_rate.T @ full[:, 2])
    parts = solve(T.T @ T, np.hstack([force.real, force.imag]), assume_a="pos")
    return -1j * (parts[:, :3] + 1j * parts[:, 3:])


def norms(t, u):
    return dx * np.sum(np.abs(paw_map(t) @ u)**2, axis=0)


def overlap_rate(t, u, h=1e-4):
    """<u, dS/dt u> by central difference of the norm at fixed u."""
    return (norms(t + h, u) - norms(t - h, u)) / (2 * h)


# Construction: T turns smooth waves into bound states; S is positive; dT/dt is right
T_start = paw_map(0.0)
y_start = grid - position(0.0)
map_error = np.max(np.abs(T_start @ smooth_waves(y_start).T
                          - bound_states(y_start).T))
assert map_error < 1e-4      # limited by quadrature on the grid
smallest_overlap = min(eigvalsh(paw_map(t).T @ paw_map(t))[0]
                       for t in np.linspace(0, duration, 9))
assert smallest_overlap > 0.05
h = 1e-4
for t in (0.37, 1.91, 3.3):
    numerical = (paw_map(t + h) - paw_map(t - h)) / (2 * h)
    assert np.max(np.abs(numerical - paw_map_rate(t))) < 1e-6

# Common start and the balance of rates there
smooth_start = np.linalg.solve(T_start, closed_form_orbital(0.0))
u = np.repeat(smooth_start[:, None], 3, axis=1)
rate_from_S = overlap_rate(0.0, u)[0]
P_on_start = -1j * (T_start.T @ (paw_map_rate(0.0) @ smooth_start))
rate_from_P = 2 * (dx * np.vdot(smooth_start, P_on_start)).imag
assert abs(rate_from_S) > 1e-3
assert abs(rate_from_S + rate_from_P) < 1e-6

# Fourth-order Runge-Kutta propagation of the three orbitals
times = dt * np.arange(n_steps + 1)
norm_history = [norms(0.0, u)]
drift_rates = [overlap_rate(0.0, u)[1]]
error_history = [np.zeros(3)]
for t in times[:-1]:
    k1 = orbital_rates(t, u)
    k2 = orbital_rates(t + dt / 2, u + dt / 2 * k1)
    k3 = orbital_rates(t + dt / 2, u + dt / 2 * k2)
    k4 = orbital_rates(t + dt, u + dt * k3)
    u = u + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    norm_history.append(norms(t + dt, u))
    drift_rates.append(overlap_rate(t + dt, u)[1])
    gap = paw_map(t + dt) @ u - closed_form_orbital(t + dt)[:, None]
    error_history.append(np.sqrt(dx * np.sum(np.abs(gap)**2, axis=0)))
norm_history = np.array(norm_history)
error_history = np.array(error_history)
drift_rates = np.array(drift_rates)

norm_change = np.max(np.abs(norm_history - norm_history[0]), axis=0)
largest_error = np.max(error_history, axis=0)
assert norm_change[0] < 1e-6 and largest_error[0] < 1e-4
assert norm_change[1] > 1e-2
assert norm_change[2] < 1e-6 and largest_error[2] > 1e-2

marks = [n_steps // 4 * j for j in range(1, 5)]
predicted = {m: norm_history[0, 1] + simpson(drift_rates[:m + 1], x=times[:m + 1])
             for m in marks}
for m in marks:
    assert abs(predicted[m] - norm_history[m, 1]) < 1e-5

print("All quantities in Hartree atomic units; norms are dimensionless")
print(f"nuclear velocity: {velocity:.2f} bohr per a.u. of time")
print(f"nuclear position, start and end: {position(0):.2f}, "
      f"{position(duration):.2f} bohr")
print(f"augmentation radius: {radius:.2f} bohr; lowering factor: {lowering:.2f}")
print(f"grid: {n_grid} points, spacing {dx:.3f} bohr; time step {dt:.4f} a.u.")
print(f"bound-state energies: {energies[0]:.2f}, {energies[1]:.2f} hartree")
print(f"norm missing from smooth waves 1, 2: "
      f"{norm_deficit[0]:.4f}, {norm_deficit[1]:.4f}")
print(f"largest error of T phi~ = phi on the grid: {map_error:.1e} bohr^(-1/2)")
print(f"smallest eigenvalue of S on the path: {smallest_overlap:.4f}")
print(f"plain norm <psi~,psi~> at start: "
      f"{dx * np.sum(np.abs(smooth_start)**2):.4f}")
print(f"<psi~,S psi~> at start: {norm_history[0, 0]:.6f}")
print(f"norm rate at start from dS/dt: {rate_from_S:+.6f} per a.u. of time")
print(f"norm rate at start from P:     {rate_from_P:+.6f} per a.u. of time")
print("Norm <psi~,S psi~> at time t (a.u.):")
print("  t   full P    no P      start+integral<dS/dt>  anti-Herm. part only")
for m in marks:
    print(f"  {times[m]:.1f} {norm_history[m, 0]:.6f}  {norm_history[m, 1]:.6f}"
          f"  {predicted[m]:.6f}               {norm_history[m, 2]:.6f}")
print("Orbital error ||T psi~ - psi|| at time t (a.u.), dimensionless:")
print("  t   full P    no P     anti-Herm. part only")
for m in marks:
    print(f"  {times[m]:.1f} {error_history[m, 0]:.1e}   {error_history[m, 1]:.4f}"
          f"   {error_history[m, 2]:.4f}")
print(f"largest norm change, full P: {norm_change[0]:.1e}")
print(f"largest norm change, no P: {norm_change[1]:.4f}")
print(f"largest norm change, anti-Hermitian part only: {norm_change[2]:.1e}")
print("all tests passed")
```

Printed output:

```
All quantities in Hartree atomic units; norms are dimensionless
nuclear velocity: 0.50 bohr per a.u. of time
nuclear position, start and end: -1.00, 1.00 bohr
augmentation radius: 2.00 bohr; lowering factor: 0.50
grid: 160 points, spacing 0.200 bohr; time step 0.0080 a.u.
bound-state energies: -2.00, -0.50 hartree
norm missing from smooth waves 1, 2: 0.6098, 0.2716
largest error of T phi~ = phi on the grid: 4.6e-08 bohr^(-1/2)
smallest eigenvalue of S on the path: 0.9961
plain norm <psi~,psi~> at start: 0.5732
<psi~,S psi~> at start: 1.000000
norm rate at start from dS/dt: +0.338501 per a.u. of time
norm rate at start from P:     -0.338501 per a.u. of time
Norm <psi~,S psi~> at time t (a.u.):
  t   full P    no P      start+integral<dS/dt>  anti-Herm. part only
  1.0 1.000000  1.309299  1.309299               1.000000
  2.0 1.000000  1.200848  1.200848               1.000000
  3.0 1.000000  0.883258  0.883258               1.000000
  4.0 1.000000  0.921625  0.921625               1.000000
Orbital error ||T psi~ - psi|| at time t (a.u.), dimensionless:
  t   full P    no P     anti-Herm. part only
  1.0 3.0e-07   0.2157   0.0289
  2.0 3.9e-07   0.3209   0.0482
  3.0 4.9e-07   0.2953   0.0655
  4.0 6.4e-07   0.1840   0.0836
largest norm change, full P: 1.0e-10
largest norm change, no P: 0.3293
largest norm change, anti-Hermitian part only: 1.5e-10
all tests passed
```
